# Phonon drag in aluminium: solution key

## Question

A uniform aluminium bar carries a small temperature gradient and no electric current. Its thermopower $S$ is defined by $\mathbf E=S\,\nabla T$, where $\mathbf E$ is the effective field, that is, minus the gradient of the electrochemical potential divided by the carrier charge $q$. The carriers are electrons, $q=-e$ with $e>0$.

The readings below were made for this exercise and rounded as data are. Each has an independent standard uncertainty $\sigma=$ 2 nV/K; errors in $T$ are taken as zero.

| $T$ (K) | $-S$ (nV/K) |
|---|---|
| 8 | 29 |
| 11 | 48 |
| 14 | 84 |
| 17 | 127 |
| 20 | 190 |

**Model.**

- The phonons form a Debye gas with three branches of equal speed $v$. Its Debye temperature is $\theta=$ 428 K, the compiled value listed by Wikipedia (temperature not stated). An uncertainty $\sigma_\theta=$ 5 K is assumed.
- There are $z=$ 3 carriers per atom (assumed), so $n=zN$ for an atomic density $N$.
- Phonons relax at the rate $\tau_{pe}^{-1}$ by handing their momentum $\hbar\mathbf k$ to electrons, and at the rate $\tau_{px}^{-1}$ by handing it to the crystal through other channels. The ratio of the two rates is the same for all modes and temperatures used.
- Electron diffusion adds a term linear in $T$. It obeys the Mott formula for degenerate electrons scattered elastically.

**Tasks.** (a) Derive the drag thermopower. (b) Reduce it to a form that can be fitted. (c) Fit the data. (d) Find the uncertainties of the fit. (e) Infer the drag fraction, the ratio of the phonon rates and the energy slope of the conductivity. (f) Find the temperature at which drag equals diffusion. (g) State what changes if electron–phonon Umklapp events take part.

## Solution

### (a) Force of the phonons on the electrons

Let $N_0$ be the Planck distribution at the local temperature. With no mean electron drift, electrons relax the phonons towards $N_0$. The steady linearised Boltzmann equation for a mode $\mathbf k$ is

$$\mathbf v\cdot\nabla T\,\frac{\partial N_0}{\partial T}=-(N-N_0)\left(\tau_{pe}^{-1}+\tau_{px}^{-1}\right).$$

The momentum given to the electrons per unit volume and time is

$$\mathbf F=\sum \hbar\mathbf k\,\frac{N-N_0}{\tau_{pe}}=-\alpha\sum\hbar\mathbf k\,(\mathbf v\cdot\nabla T)\frac{\partial N_0}{\partial T},\qquad \alpha=\frac{\tau_{pe}^{-1}}{\tau_{pe}^{-1}+\tau_{px}^{-1}},$$

where the sum runs over all modes in a unit volume. For linear dispersion $\hbar k v=\hbar\omega$, and the average of $\cos^2$ over directions is $1/3$. The remaining sum of $\hbar\omega\,\partial N_0/\partial T$ is the lattice heat capacity per volume $C_v$, so

$$\mathbf F=-\frac{\alpha C_v}{3}\nabla T .$$

This is the fraction $\alpha$ of the phonon pressure gradient, taken with a minus sign: the phonons push electrons towards the cold end. At zero current the electric force balances the push, $nq\mathbf E+\mathbf F=0$, and therefore

$$S_g=\frac{\alpha C_v}{3nq}.$$

For $q=-e$ this is negative.

### (b) Form for the fit

The Debye heat capacity is

$$C_v=9Nk_B\left(\frac T\theta\right)^3\int_0^{\theta/T}\frac{x^4e^x}{(e^x-1)^2}\,dx .$$

For $T\ll\theta$ the integral tends to $4\pi^4/15$. At the highest temperature of the table it falls short of this limit by a fraction of 5.0 × 10⁻⁶, so the limit is used throughout. With $n=zN$ the atomic density cancels:

$$S_g=-\alpha b_1T^3,\qquad b_1=\frac{4\pi^4}{5}\,\frac{k_B}{z e\,\theta^3}.$$

The coefficient for full drag, $\alpha=1$, is $b_1=$ 28.6 pV/K⁴.

The Mott formula, with the electron energy $\varepsilon$ and the slope taken at the Fermi level, gives the diffusion part

$$S_d=-\frac{\pi^2k_B^2T}{3e}\,D,\qquad D=\frac{d\ln\sigma_{el}}{d\varepsilon},$$

where $\sigma_{el}$ is the conductivity as a function of energy. $D$ is taken as independent of temperature. With $y=-S$ the model reads

$$y=aT+bT^3,\qquad a=\frac{\pi^2k_B^2}{3e}D,\qquad b=\alpha b_1 .$$

The two unknowns $a$ and $b$ enter linearly.

### (c) Least squares

All $y_i$ have the same uncertainty, so $\sum(y_i-aT_i-bT_i^3)^2$ is minimised. Define $M_j=\sum T_i^{\,j}$ and $Y_j=\sum T_i^{\,j}y_i$. Setting both derivatives to zero gives

$$M_2a+M_4b=Y_1,\qquad M_4a+M_6b=Y_3 .$$

With $\Delta=M_2M_6-M_4^2$ the solution is

$$a=\frac{M_6Y_1-M_4Y_3}{\Delta},\qquad b=\frac{M_2Y_3-M_4Y_1}{\Delta}.$$

The data give

- $a=$ 2.39 nV/K²,
- $b=$ 17.8 pV/K⁴.

The fitted curve compares with the readings as follows.

| $T$ (K) | reading (nV/K) | fit (nV/K) |
|---|---|---|
| 8 | 29 | 28.2 |
| 11 | 48 | 49.9 |
| 14 | 84 | 82.2 |
| 17 | 127 | 127.8 |
| 20 | 190 | 189.8 |

The sum of squared residuals divided by $\sigma^2$ is $\chi^2=$ 2.10. For a correct model with five readings and two fitted parameters its mean is $5-2=3$. The value found lies below this mean, so these readings give no ground for a further term in the fit.

### (d) Uncertainties of the fit

Both coefficients are linear in the readings:

$$a=\sum w_iy_i,\quad w_i=\frac{M_6T_i-M_4T_i^3}{\Delta};\qquad b=\sum u_iy_i,\quad u_i=\frac{M_2T_i^3-M_4T_i}{\Delta}.$$

For independent readings the variances are $\sigma^2\sum w_i^2$ and $\sigma^2\sum u_i^2$, and the covariance is $\sigma^2\sum w_iu_i$. Inserting the weights and cancelling one factor $\Delta$ yields

$$\sigma_a^2=\frac{\sigma^2M_6}{\Delta},\qquad \sigma_b^2=\frac{\sigma^2M_2}{\Delta},\qquad \mathrm{cov}(a,b)=-\frac{\sigma^2M_4}{\Delta}.$$

Hence $\sigma_a=$ 0.17 nV/K² and $\sigma_b=$ 0.55 pV/K⁴. The correlation coefficient is $-M_4/\sqrt{M_2M_6}=$ −0.93. Its negative sign means that an error which raises the diffusion term tends to lower the drag term.

### (e) Parameters of the model

**Drag fraction.** From $b=\alpha b_1$,

$$\alpha=\frac{b}{b_1}=\frac{5ze\,\theta^3b}{4\pi^4k_B}.$$

Since $\alpha\propto b\,\theta^3$, and the errors of $b$ and $\theta$ are independent, to first order

$$\left(\frac{\sigma_\alpha}{\alpha}\right)^2=\left(\frac{\sigma_b}{b}\right)^2+\left(\frac{3\sigma_\theta}{\theta}\right)^2 .$$

The two relative contributions are 3.1 % from the fit and 3.5 % from the Debye temperature. The result is

$\alpha=$ 0.622 ± 0.029.

The Debye temperature contributes more than the readings do. Halving $\sigma$ would therefore lower $\sigma_\alpha$ only to 0.024.

**Ratio of phonon rates.** Solving the definition of $\alpha$ for the ratio gives

$$r=\frac{\tau_{px}^{-1}}{\tau_{pe}^{-1}}=\frac1\alpha-1,\qquad \sigma_r=\frac{\sigma_\alpha}{\alpha^2}.$$

Thus $r=$ 0.61 ± 0.08. In this model the phonons lose momentum to electrons faster than through the other channels.

**Energy slope of the conductivity.** From $a$,

$$D=\frac{3e\,a}{\pi^2k_B^2},\qquad \frac{\sigma_D}{D}=\frac{\sigma_a}{a}.$$

Thus $D=$ 0.098 ± 0.007 eV⁻¹. The positive sign means that the conductivity grows with electron energy at the Fermi level. Neither $\theta$ nor $z$ enters $D$.

### (f) Temperature of equal contributions

Setting $aT=bT^3$ gives $T_\times=\sqrt{a/b}$. Below $T_\times$ diffusion is the larger part, above it drag is. Here both coefficients carry errors, and these errors are correlated. From $d\ln T_\times=\tfrac12(da/a-db/b)$,

$$\left(\frac{\sigma_\times}{T_\times}\right)^2=\frac14\left[\frac{\sigma_a^2}{a^2}+\frac{\sigma_b^2}{b^2}-\frac{2\,\mathrm{cov}(a,b)}{ab}\right].$$

The covariance is negative, so the last term adds to the error. The result is $T_\times=$ 11.6 ± 0.6 K. Leaving out the covariance would give an uncertainty of 0.44 K in place of 0.57 K.

### (g) Umklapp events

In an electron–phonon Umklapp event that absorbs a phonon, a free electron receives $\hbar(\mathbf k+\mathbf G)$, with $\mathbf G$ a reciprocal lattice vector. The component along $\mathbf k$ is

$$\hbar k\left(1+\frac{\mathbf G\cdot\mathbf k}{k^2}\right),$$

which is negative when $\mathbf G\cdot\mathbf k<-k^2$. Such an event pushes the electron against the phonon momentum, and its contribution to $S_g$ has the opposite sign.

Suppose that, averaged over normal and Umklapp events, the electrons receive $\chi\hbar\mathbf k$ per phonon absorbed, with the same $\chi$ for all modes, and lose the same amount per phonon emitted. The force in part (a) is then multiplied by $\chi$, and

$$S_g=\frac{\alpha\chi C_v}{3nq},\qquad b=\alpha\chi b_1 .$$

The fit now determines the product $\alpha\chi=$ 0.622, not the two factors. Because $\alpha\le1$, the best-fit value requires $\chi\ge$ 0.622. The separate value of $\alpha$ in part (e) rests on the premise $\chi=1$.